# Threshold temperature coefficient of an n+ polysilicon-gated silicon nMOSFET

**Question**

I have to find $dV_T/dT$ near 300 K for a long-channel silicon nMOSFET with an n+ polysilicon gate, uniform body doping $N_A=10^{17}\ \mathrm{cm^{-3}}$ and a 10 nm SiO$_2$ gate oxide. Source and body are grounded. I start from

$$V_T=V_{FB}+2\phi_B+\frac{\sqrt{4\varepsilon_s qN_A\phi_B}}{C_{ox}} ,$$

and I know that $\phi_B$ falls on heating because the intrinsic density rises. But the band gap shrinks too, and it enters $V_{FB}$ as well as $\phi_B$. I lose track of which gap terms survive. I am also uneasy about the square root: it is the charge of a layer with no mobile carriers, yet at threshold the surface holds as many electrons as acceptors. How do I get a number I can trust?

**Answer**

Write $V_{FB}$ and $\phi_B$ in terms of the band edges before differentiating. Most of the gap dependence then cancels, and the square root turns out to be very accurate at this bias.

**Assumptions.** The gate Fermi level lies at the conduction-band edge $E_c$, gate and body have the same band edges at flat band, all acceptors are ionised, and carriers obey Boltzmann statistics. Oxide charge is left out; if it does not depend on temperature, it adds a constant to $V_T$ and nothing to the slope. Threshold means that the surface electron density equals $N_A$. Here $q>0$, $E_g$ is an energy, and $N_c$, $N_v$ are the effective densities of states, both taken to vary as $T^{3/2}$.

**Flat band.** A gate voltage $V_G$ lowers the gate Fermi level by $qV_G$ relative to that of the body. At flat band the gate Fermi level is at $E_c$, so $qV_{FB}=-(E_c-E_F)_{\rm bulk}$. The bulk hole density is $N_A=N_v e^{-(E_F-E_v)/kT}$, which gives $E_F-E_v=kT\ln(N_v/N_A)$. Hence

$$V_{FB}=-\frac{E_g}{q}+\frac{kT}{q}\ln\frac{N_v}{N_A}.$$

**Band bending.** The bulk electron density is $n_0=n_i^2/N_A$. Threshold requires $n_0e^{q\psi_s/kT}=N_A$, so $\psi_s=(2kT/q)\ln(N_A/n_i)=2\phi_B$. With $n_i^2=N_cN_ve^{-E_g/kT}$,

$$2\phi_B=\frac{E_g}{q}-\frac{kT}{q}\ln\frac{N_cN_v}{N_A^2}.$$

Adding the two expressions removes both $E_g$ and $N_v$:

$$V_{FB}+2\phi_B=\frac{kT}{q}\left[\ln\frac{N_v}{N_A}-\ln\frac{N_cN_v}{N_A^2}\right]=-\frac{kT}{q}\ln\frac{N_c}{N_A}.$$

The reason is simple. In the gate, the Fermi level sits at a conduction-band edge. At the silicon surface, it sits $kT\ln(N_c/N_A)$ below one. Neither position refers to the valence band.

**Is the square root justified?** Keep all the carriers in Poisson's equation. With $\psi$ measured from the bulk and $\beta=q/kT$,

$$\psi''=\frac{q}{\varepsilon_s}\left(N_A+n_0e^{\beta\psi}-p_0e^{-\beta\psi}\right),\qquad p_0=N_A+n_0 .$$

Multiply by $2\psi'$ and integrate from the bulk, where $\psi=\psi'=0$, to the surface:

$$E_s^2=\frac{2q}{\varepsilon_s}\left[N_A\psi_s+\frac{n_0}{\beta}(e^{\beta\psi_s}-1)+\frac{p_0}{\beta}(e^{-\beta\psi_s}-1)\right].$$

Let $u=\beta\psi_s$. At threshold $n_0=N_Ae^{-u}$ and $p_0=N_A(1+e^{-u})$, so the electron term becomes $1-e^{-u}$ and the hole term $e^{-2u}-1$, in units of $N_A/\beta$. Therefore

$$E_s^2=\frac{2kTN_A}{\varepsilon_s}\left[u-e^{-u}+e^{-2u}\right].$$

The surface electrons contribute $+1$. The holes in the gradual edge of the depletion layer contribute $-1$. What remains beyond $u$ is of order $e^{-u}=(n_i/N_A)^2\approx10^{-14}$. So at this bias $E_s^2=4qN_A\phi_B/\varepsilon_s$, and the oxide drop $V_{ox}=\varepsilon_sE_s/C_{ox}$ is your square-root term. The cancellation belongs to $\psi_s=2\phi_B$; at stronger inversion the electron term grows exponentially and the depletion formula fails. The threshold voltage is

$$V_T=-\frac{kT}{q}\ln\frac{N_c}{N_A}+\frac{\sqrt{4\varepsilon_sqN_A\phi_B}}{C_{ox}} .$$

**Differentiation.** Since $N_c\propto T^{3/2}$, $d\ln N_c/dT=3/(2T)$, and the first term has slope

$$-\frac{k}{q}\left[\ln\frac{N_c}{N_A}+\frac32\right].$$

For the second term,

$$\frac{dV_{ox}}{d\phi_B}=\frac{1}{C_{ox}}\sqrt{\frac{\varepsilon_sqN_A}{\phi_B}} .$$

The depletion width follows from $2\phi_B=qN_AW_d^2/2\varepsilon_s$, so $W_d=\sqrt{4\varepsilon_s\phi_B/qN_A}$. Its capacitance per area is $C_d=\varepsilon_s/W_d=\tfrac12\sqrt{\varepsilon_sqN_A/\phi_B}$. With $m=1+C_d/C_{ox}$, the derivative above is $2C_d/C_{ox}=2(m-1)$.

Half of the expression for $2\phi_B$ is $\phi_B=E_g/2q-(kT/q)\ln(\sqrt{N_cN_v}/N_A)$, so

$$\frac{d\phi_B}{dT}=-\frac{k}{q}\left[\ln\frac{\sqrt{N_cN_v}}{N_A}+\frac32\right]+\frac{1}{2q}\frac{dE_g}{dT}.$$

The coefficient is

$$\boxed{\frac{dV_T}{dT}=-\frac{k}{q}\left[\ln\frac{N_c}{N_A}+\frac32\right]+2(m-1)\frac{d\phi_B}{dT}}$$

The gap slope survives through the depletion charge, with weight $(m-1)/q$.

**Numbers at 300 K.** I use rough typical silicon values: $N_c=2.9\times10^{19}$ and $N_v=3.1\times10^{19}\ \mathrm{cm^{-3}}$, relative permittivities 11.7 (Si) and 3.9 (SiO$_2$), and $E_g=E_0-aT^2/(T+b)$ with $E_0=1.17$ eV, $a=4.73\times10^{-4}$ eV/K, $b=636$ K. Then $E_g=1.1245$ eV and

$$\frac{dE_g}{dT}=-a\,\frac{T(T+2b)}{(T+b)^2}=-0.255\ \mathrm{meV/K}.$$

The intrinsic density is $1.075\times10^{10}\ \mathrm{cm^{-3}}$. With $kT/q=25.85$ mV this gives $\phi_B=0.415$ V and $W_d=103.6$ nm. The oxide capacitance is $0.345\ \mathrm{\mu F/cm^2}$, and $m=1.290$. The depletion charge is $0.166\ \mathrm{\mu C/cm^2}$, so $V_{ox}=0.166/0.345=0.481$ V and $V_T=-0.147+0.481=0.334$ V.

With $k/q=0.08617$ mV/K, the parts of the slope are

- gate and surface: $-0.08617\,(5.670+1.5)=-0.618$ mV/K;
- $d\phi_B/dT=-0.08617\,(5.703+1.5)-0.127=-0.748$ mV/K;
- oxide drop: $2(0.2896)(-0.748)=-0.433$ mV/K.

The total is $-1.05$ mV/K, or **about $-1$ mV/K**. The gap slope supplies $0.2896\times(-0.255)=-0.074$ mV/K of it.

If you put the intrinsic level at midgap, you have $V_{FB}=-(E_g/2q+\phi_B)$ instead. Then $V_T=-E_g/2q+\phi_B+V_{ox}$, and its slope is

$$-\frac{1}{2q}\frac{dE_g}{dT}+(2m-1)\frac{d\phi_B}{dT}=-1.054\ \mathrm{mV/K}.$$

The shift from the full result is $(k/2q)\ln(N_c/N_v)=-0.003$ mV/K, which is negligible here.

**How the coefficient varies.** At fixed doping and temperature, $m-1$ is proportional to oxide thickness. The model gives $-0.70$ mV/K for 2 nm and $-1.48$ mV/K for 20 nm. As the thickness tends to zero, the gate-and-surface part, $-0.62$ mV/K, remains.

At fixed 10 nm oxide, the values are $-1.00$ mV/K for $10^{16}$ and $-1.36$ mV/K for $10^{18}\ \mathrm{cm^{-3}}$. Heavier doping weakens the logarithmic term by $(k/q)\ln10=0.20$ mV/K per decade but raises $C_d$, so the two trends oppose each other. The corrections sized below are for $10^{17}\ \mathrm{cm^{-3}}$. At $10^{18}$ confinement raises $V_T$ by about 150 mV and changes the slope by $-0.10$ mV/K, and incomplete ionisation changes it by $+0.04$ mV/K.

For the original device the slope goes from $-0.99$ mV/K at 250 K to $-1.17$ mV/K at 400 K. On heating, the logarithms grow, the gap shrinks faster, and the falling $\phi_B$ raises $m$. From 300 to 400 K, $V_T$ drops by 111 mV, about a third of its 300 K value.

**What "threshold" means matters.** The electron layer has a thickness of order $kT/qE_s$, so at fixed surface density its sheet charge rises with temperature. Suppose threshold is instead the gate voltage that keeps this sheet charge at its 300 K value. Integrating the electron density numerically and solving for that voltage changes the coefficient by $-0.18$ mV/K. If a fixed drift current at small fixed drain voltage defines threshold, and mobility varies as $T^{-3/2}$, the charge must grow as $T^{3/2}$. The change is then $+0.03$ mV/K. The level of the criterion matters more than these shifts. The sheet density at the threshold above is $1.65\times10^{10}\ \mathrm{cm^{-2}}$. Holding one tenth of it fixed gives a total slope of $-1.5$ mV/K, and one hundredth gives $-1.8$ mV/K. The fixed-current criterion gives $-1.35$ mV/K at one tenth of the level and $-0.4$ mV/K at ten times the level.

**Effects left out.** The oxide field at threshold is 0.48 MV/cm, far below the rough 10 MV/cm at which good SiO$_2$ breaks down, so breakdown does not limit this calculation. Tunnelling through 10 nm of oxide is also negligible at this field. A 2 nm oxide can leak by direct tunnelling even at low field, which the model ignores. One idealisation is the gate Fermi level: if the gate holds $10^{20}$ electrons per $\mathrm{cm^3}$, it is degenerate. Solving the Fermi–Dirac integral for that density puts its Fermi level 62 meV above $E_c$. With the band edges held fixed, this lowers $V_T$ by 62 mV, and because the level sinks on heating, it changes the slope by $+0.07$ mV/K. Such heavy doping also narrows the gate's band gap, by roughly 0.1 eV. The part of this that lowers $E_c$ raises $V_T$ again, so 62 mV is not the net shift for a real gate. Non-uniform channel doping would change the depletion charge and $C_d$, and needs a separate calculation for the given profile.

Three further effects can be sized separately:

- **Confinement.** I compared the electron sheet density of a triangular well, using Airy-function levels, with the classical density in the same well. The masses were $0.92\,m_e$ and $0.19\,m_e$ along and across the valley axes, for a (100) surface. Restoring the lost charge takes $m(kT/q)\ln(n_{\rm classical}/n_{\rm quantum})=38$ mV of gate voltage and changes the slope by $-0.07$ mV/K.
- **Permittivity.** If $\varepsilon_s$ rises by a fraction of roughly $10^{-4}$ of its value per kelvin, $V_{ox}\propto\sqrt{\varepsilon_s}$ adds $+0.02$ mV/K.
- **Acceptor ionisation.** An acceptor level 45 meV above the valence band, with degeneracy factor 4, changes the slope by $+0.003$ mV/K.

The $T^{3/2}$ law is also approximate: with $N_c\propto T^{1.58}$ and $N_v\propto T^{1.85}$, closer to published fits for silicon, the slope at 300 K becomes $-1.07$ mV/K. These corrections justify quoting one significant figure, about $-1$ mV/K, for this device and for a threshold defined near $\psi_s=2\phi_B$. A criterion set at a much lower or higher charge or current gives a different number. The formula itself needs replacing if oxide or interface charge varies with temperature, if the channel is short enough for the drain to share control of the barrier, if the acceptors freeze out, or if $n_i$ approaches $N_A$.
